# Debugging a numerical check: Why Centrosymmetric LaAlO3 Is Polar Against SrTiO3

```python
# RESULT UNDER TEST: inversion allows bulk polarisation 0 or 1/2 (unit e/a^2,
# modulo 1). SrTiO3 (STO) has 0, LaAlO3 (LAO) has 1/2, so their abrupt
# insulating (001) interface carries half an elementary charge per cell.
# Symbols: a = in-plane lattice constant, z = height in cells, P = polarisation,
# Q = interface charge per cell in e, u = off-centre Al shift in cells.
# The tight-binding model has O 2p, Ti 3d and Al 3s orbitals, two electrons per
# filled state, fixed on-site levels and no self-consistent electric field.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros

FORMAL = {"STO": np.array([2., 4., -2., -2., -2.]),
          "LAO": np.array([3., 3., -2., -2., -2.])}
SITES = np.array([[0, 0, 0], [.5, .5, .5], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
METAL_LEVEL = {"STO": 3.3, "LAO": 5.6}       # eV above O 2p, round values
METAL_COUNT = {"STO": 5, "LAO": 1}
PD_SIGMA, PD_PI, SP_SIGMA = 2.2, -1.1, 2.5   # eV, round values
PERP_GRID = [(kx, ky) for kx in (np.pi/4, 3*np.pi/4)
             for ky in (np.pi/4, 3*np.pi/4)]  # mirror-reduced 4 x 4 grid


def bond(crystal, axis):
    """Metal-to-oxygen hopping for an oxygen on the positive axis."""
    if crystal == "LAO":
        block = np.zeros((1, 3))
        block[0, axis] = SP_SIGMA
        return block
    block = np.zeros((5, 3))                 # d order: xy, yz, zx, x2-y2, z2
    root = np.sqrt(3)/2
    if axis == 0:
        block[3, 0], block[4, 0] = root*PD_SIGMA, -.5*PD_SIGMA
        block[0, 1] = block[2, 2] = PD_PI
    elif axis == 1:
        block[3, 1], block[4, 1] = -root*PD_SIGMA, -.5*PD_SIGMA
        block[0, 0] = block[1, 2] = PD_PI
    else:
        block[4, 2] = PD_SIGMA
        block[2, 0] = block[1, 1] = PD_PI
    return block


def atoms(crystals, u=0.0):
    """Heights and core charges; an O core without its 2p electrons has +4."""
    heights, cores = [], []
    for i, crystal in enumerate(crystals):
        shift = u if crystal == "LAO" else 0.0
        heights += [i, i + .5 + shift, i + .5, i + .5, i]
        cores += [FORMAL[crystal][0], FORMAL[crystal][1], 4., 4., 4.]
    return np.array(heights), np.array(cores)


def hamiltonian(crystals, kx, ky, kz, u=0.0, covalency=1.0, disturbed=None):
    """Return the Bloch matrix and the atom that owns each orbital."""
    n = len(crystals)
    size = 9*n + sum(METAL_COUNT[c] for c in crystals)
    h = np.zeros((size, size), complex)
    levels = np.zeros(size)
    owner = [5*i + j for i in range(n) for j in (2, 3, 4) for _ in range(3)]
    start = 9*n
    for i, crystal in enumerate(crystals):
        count = METAL_COUNT[crystal]
        rows = slice(start, start + count)
        shift = u if crystal == "LAO" else 0.0
        scale = covalency
        if disturbed is not None and i == disturbed - 1:
            scale *= 0.7
        for axis, k in ((0, kx), (1, ky)):
            cols = slice(9*i + 3*axis, 9*i + 3*axis + 3)
            h[rows, cols] += scale*2j*np.sin(k/2)*bond(crystal, axis)
        for target, length, sign in ((i + 1, .5 - shift, 1), (i, .5 + shift, -1)):
            first = 9*(target % n) + 6
            factor = scale*sign*(.5/length)**3*np.exp(1j*kz*sign*length)
            h[rows, first:first + 3] += factor*bond(crystal, 2)
        levels[rows] = METAL_LEVEL[crystal]
        owner += [5*i + 1]*count
        start += count
    if disturbed is not None:
        levels[9*disturbed + 6:9*disturbed + 9] -= 1.0
    return h + h.conj().T + np.diag(levels), np.array(owner)


def berry_polarisation(crystal, u=0.0, covalency=1.0, points=400):
    """Core dipole minus electronic Wannier centres, in e/a^2."""
    heights, cores = atoms([crystal], u)
    branch = FORMAL[crystal] @ SITES[:, 2]
    values = []
    for kx, ky in PERP_GRID:
        states = []
        for kz in 2*np.pi*np.arange(points)/points:
            h, owner = hamiltonian([crystal], kx, ky, kz, u, covalency)
            states.append(np.linalg.eigh(h)[1][:, :9])
        closing = np.exp(-2j*np.pi*heights[owner])[:, None]*states[0]
        states.append(closing)
        phase = 0.0
        for left, right in zip(states[:-1], states[1:]):
            phase -= np.angle(np.linalg.det(left.conj().T @ right))
        p = cores @ heights - 2*phase/(2*np.pi)
        values.append(p - 2*np.round((p - branch)/2))  # spin pairs: modulo 2
    return np.mean(values)


def mean_flux(heights, charges, z0):
    """Gauss flux (charge below z) averaged over the cell from z0 to z0 + 1."""
    return np.sum(charges*np.clip(z0 + 1 - heights, 0, 1))


def superlattice(half, u=0.0, disturbed=None):
    """Interface charge from the electron density of the whole superlattice."""
    crystals = ["STO"]*half + ["LAO"]*half
    heights, cores = atoms(crystals, u)
    population = np.zeros(len(cores))
    gap = np.inf
    for kx, ky in PERP_GRID:
        h, owner = hamiltonian(crystals, kx, ky, 0.0, u, 1.0, disturbed)
        energy, vectors = np.linalg.eigh(h)
        filled = 9*len(crystals)
        gap = min(gap, energy[filled] - energy[filled - 1])
        density = 2*np.sum(abs(vectors[:, :filled])**2, axis=1)
        np.add.at(population, owner, density/len(PERP_GRID))
    charges = cores - population
    q = (mean_flux(heights, charges, half + half//2)
         - mean_flux(heights, charges, half//2))
    layer = [charges[5*i] + charges[5*i + 4] for i in (half//2, half + half//2)]
    return q, gap, layer


def from_integer(x):
    return abs(x - np.round(x))


# Equivalent choices of ions: all members of the polarisation set.
rng = np.random.default_rng(4)
members = {}
for crystal in FORMAL:
    members[crystal] = set()
    for _ in range(400):
        moved = SITES[:, 2] + rng.integers(-1, 2, 5)
        members[crystal].add(float(FORMAL[crystal] @ moved))
assert all(from_integer(p - .5) < 1e-12 for p in members["LAO"])
assert all(from_integer(p) < 1e-12 for p in members["STO"])
for values in members.values():
    assert all(from_integer(2*p) < 1e-12 for p in values)

# Berry phases: symmetric covalency leaves P fixed, an off-centre shift does not.
p_sto = berry_polarisation("STO")
p_path = [berry_polarisation("LAO", covalency=c, points=100) for c in (0, .5, 1)]
p_lao = p_path[-1]
shift_u = 0.02
p_up = berry_polarisation("LAO", shift_u)
p_down = berry_polarisation("LAO", -shift_u)
assert from_integer(p_sto) < 1e-6
assert max(from_integer(p - .5) for p in p_path) < 1e-6
assert from_integer(p_up + p_down) < 1e-6
assert abs(p_up - p_lao) > 0.01

# Real-space interface charges against bulk Berry phases.
half = 16
q_clean, gap_clean, layers = superlattice(half)
q_disturbed, gap_disturbed, _ = superlattice(half, disturbed=half)
q_polar, gap_polar, _ = superlattice(half, u=shift_u)
assert min(gap_clean, gap_disturbed, gap_polar) > 1.0
assert abs(q_clean - .5) < 1e-4              # finite-thickness tails
assert abs(q_disturbed - .5) < 1e-4
assert from_integer(q_polar - (p_sto - p_up)) < 5e-4  # k-step and tails
naive = (layers[1] - layers[0])/2
assert abs(naive - .5) > 0.02                # fractional layer charges mislead


# Explicit charged planes for three interface orientations.
def plane_stack(normal):
    heights, charges = [], []
    for m in range(-5, 5):
        heights.extend(m + (SITES @ normal) % 1)
        charges.extend(FORMAL["STO" if m < 0 else "LAO"])
    return np.array(heights), np.array(charges)


orientation = {}
for normal in ((0, 0, 1), (1, 1, 0), (1, 1, 1)):
    g = np.array(normal)
    z, q = plane_stack(g)
    explicit = mean_flux(z, q, 2) - mean_flux(z, q, -3)
    predicted = g @ (FORMAL["STO"] @ SITES - FORMAL["LAO"] @ SITES)
    assert from_integer(explicit - predicted) < 1e-12
    orientation[normal] = explicit % 1
assert orientation[(0, 0, 1)] == .5 and orientation[(1, 1, 0)] == 0
assert orientation[(1, 1, 1)] == .5
z, q = plane_stack(np.array([0, 0, 1]))
q[25] -= .5                                # first La site becomes half Sr
q_mixed = mean_flux(z, q, 2) - mean_flux(z, q, -3)
assert abs(q_mixed) < 1e-12

# Film example, rough typical material values.
a, c = 0.3905e-9, 0.375e-9                   # m
eps_lao, eps_fast, eps_sto = 24.0, 4.0, 300.0
gap_sto, gap_lao = 3.2, 5.6                  # eV; valence edges taken level
temperature = 300.0
e, eps0 = const.e, const.epsilon_0
p_half = e/(2*a*a)
field = p_half/(eps0*eps_lao)
step = field*c
critical = gap_sto/step


def explicit_drop(cells):
    heights = np.concatenate([i + SITES[:, 2] for i in range(cells)])
    charges = np.tile(FORMAL["LAO"], cells)
    grid = (np.arange(200*cells) + .5)/200
    flux = np.array([charges[heights < height].sum() for height in grid])
    return flux.mean()*cells*c*e/(a*a*eps0*eps_lao)


drops = [explicit_drop(n) for n in range(1, 9)]
assert np.allclose(drops, step*np.arange(1, 9), rtol=1e-10)
first_cells = next(n for n, drop in enumerate(drops, 1) if drop > gap_sto)
assert first_cells == int(np.floor(critical)) + 1

transferred = {}
for cells in (3, 4, 6, 10, 20):
    def energy(x):                           # eV per cell, x electrons moved
        return x*gap_sto + (.5 - x)**2*cells*c*e/(2*a*a*eps0*eps_lao)
    found = minimize_scalar(energy, bounds=(0, .5), method="bounded",
                            options={"xatol": 1e-10}).x
    law = max(0, .5*(1 - critical/cells))
    assert abs(found - law) < 1e-5
    transferred[cells] = found

# Sizes of effects outside the linear, rigid-band film model.
critical_low = gap_sto*eps0*18/(p_half*c)
critical_high = gap_sto*eps0*30/(p_half*c)
offset_low, offset_high = (gap_sto - .5)/step, (gap_sto + .5)/step
ionic_shift = eps0*(eps_lao - eps_fast)*field*a*a*c/(6*e)
mass = 0.5*const.m_e
thickness = first_cells*c


def decay(x):
    local = field*x
    barrier = max(0, local*(1 - local/gap_lao))*e
    return np.sqrt(2*mass*barrier)/const.hbar


transmission = np.exp(-2*quad(decay, 0, thickness)[0])
field_sto = p_half/(eps0*eps_sto)
airy = -ai_zeros(1)[0][0]
confinement = airy*(const.hbar**2*(e*field_sto)**2/(2*const.m_e))**(1/3)/e

print("MODEL (P in e/a^2, Q in e per interface cell)")
print(f"O 2p to Ti 3d, Al 3s level: {METAL_LEVEL['STO']}, {METAL_LEVEL['LAO']} eV")
print(f"hoppings pd-sigma, pd-pi, sp-sigma: {PD_SIGMA}, {PD_PI}, {SP_SIGMA} eV")
print("LAO ionic P values near zero:", sorted(p for p in members["LAO"] if abs(p) < 2))
print("STO ionic P values near zero:", sorted(p for p in members["STO"] if abs(p) < 3))
print(f"Berry P of STO: {abs(p_sto):.6f}")
print("Berry P of LAO at covalency 0, 0.5, 1:", ", ".join(f"{p:.6f}" for p in p_path))
print(f"off-centre Al shift u: {shift_u:.3f} cell")
print(f"Berry P of LAO at +u, -u: {p_up:.5f}, {p_down:.5f}")
print(f"measurable change P(u)-P(0): {p_up-p_lao:.5f}")
print(f"superlattice: {half} STO + {half} LAO cells; sampled gap {gap_clean:.3f} eV")
print(f"covalent SrO, LaO layer charges: {layers[0]:.4f}, {layers[1]:.4f} e")
print(f"naive half difference of layer charges: {naive:.4f} e")
print(f"Q at TiO2/LaO, clean: {q_clean:.6f} e")
print(f"Q at TiO2/LaO, disturbed: {q_disturbed:.6f} e")
print(f"Q with polar LAO, density: {q_polar:.5f} e")
print(f"Q with polar LAO, Berry phases: {p_sto-p_up:.5f} e")
for normal, value in orientation.items():
    print(f"Q modulo 1 for normal {normal}: {value:.1f} e")
print(f"Q (001) with half Sr, half La in first A layer: {abs(q_mixed):.1f} e")
print("FILM (rough typical inputs)")
print(f"in-plane a, out-of-plane c: {a*1e9:.4f}, {c*1e9:.3f} nm")
print(f"LAO permittivity, total and electronic: {eps_lao:.0f}, {eps_fast:.0f}")
print(f"gaps STO, LAO: {gap_sto}, {gap_lao} eV")
print(f"half quantum: {p_half*100:.2f} uC/cm2")
print(f"equivalent carrier density: {p_half/e*1e-4:.3e} cm^-2")
print(f"field in LAO: {field*1e-8:.2f} MV/cm")
print(f"voltage per LAO cell: {step:.3f} V")
print(f"onset thickness: {critical:.2f} cells = {critical*c*1e9:.2f} nm")
print(f"first whole film beyond onset: {first_cells} cells")
for cells, x in transferred.items():
    print(f"electrons moved at {cells} cells: {x:.4f} per cell = {x/a**2*1e-4:.2e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"onset for permittivity 18, 30: {critical_low:.2f}, {critical_high:.2f} cells")
print(f"onset for band offset -0.5, +0.5 eV: {offset_low:.2f}, {offset_high:.2f} cells")
print(f"cation-anion shift in field: {ionic_shift*1e9:.4f} nm = {100*ionic_shift/c:.1f} % of c")
print(f"tunnelling at {first_cells} cells, mass 0.5 m_e: {transmission:.1e}")
print(f"STO field at full transfer, permittivity {eps_sto:.0f}: {field_sto*1e-8:.2f} MV/cm")
print(f"STO confinement energy there, mass 1 m_e: {confinement:.3f} eV")
print(f"thermal energy at {temperature:.0f} K: {const.k*temperature/e:.4f} eV")
print("PASS")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 166, in <module>
    assert from_integer(q_polar - (p_sto - p_up)) < 5e-4  # k-step and tails
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program. When Al is displaced along z, the in-plane O atoms no longer lie at its height, but their hopping lacked the matching Bloch phase, so the Berry phase of the polar control was wrong while the superlattice charge was unaffected. The phase is now included, and a new test checks that each bulk Hamiltonian repeats correctly across the Brillouin zone. No earlier test or tolerance is changed; separately, the electron numbers from the minimisation are rounded to six decimals after their test, so that solver residue below onset is not printed as carriers.

Diff:

```diff
@@ -53,5 +53,8 @@
 
 def hamiltonian(crystals, kx, ky, kz, u=0.0, covalency=1.0, disturbed=None):
-    """Return the Bloch matrix and the atom that owns each orbital."""
+    """Return the Bloch matrix and the atom that owns each orbital.
+
+    Phases along z use the true height of the oxygen minus that of the metal.
+    """
     n = len(crystals)
     size = 9*n + sum(METAL_COUNT[c] for c in crystals)
@@ -69,5 +72,6 @@
         for axis, k in ((0, kx), (1, ky)):
             cols = slice(9*i + 3*axis, 9*i + 3*axis + 3)
-            h[rows, cols] += scale*2j*np.sin(k/2)*bond(crystal, axis)
+            factor = scale*2j*np.sin(k/2)*np.exp(-1j*kz*shift)
+            h[rows, cols] += factor*bond(crystal, axis)
         for target, length, sign in ((i + 1, .5 - shift, 1), (i, .5 + shift, -1)):
             first = 9*(target % n) + 6
@@ -88,10 +92,14 @@
     values = []
     for kx, ky in PERP_GRID:
+        h_start, owner = hamiltonian([crystal], kx, ky, 0.0, u, covalency)
+        h_end, _ = hamiltonian([crystal], kx, ky, 2*np.pi, u, covalency)
+        twist = np.exp(-2j*np.pi*heights[owner])
+        # The closing phase is valid only if the matrix repeats in this way.
+        assert np.allclose(h_end, twist[:, None]*h_start*twist.conj(), atol=1e-10)
         states = []
         for kz in 2*np.pi*np.arange(points)/points:
-            h, owner = hamiltonian([crystal], kx, ky, kz, u, covalency)
+            h, _ = hamiltonian([crystal], kx, ky, kz, u, covalency)
             states.append(np.linalg.eigh(h)[1][:, :9])
-        closing = np.exp(-2j*np.pi*heights[owner])[:, None]*states[0]
-        states.append(closing)
+        states.append(twist[:, None]*states[0])
         phase = 0.0
         for left, right in zip(states[:-1], states[1:]):
@@ -226,5 +234,5 @@
     law = max(0, .5*(1 - critical/cells))
     assert abs(found - law) < 1e-5
-    transferred[cells] = found
+    transferred[cells] = round(found, 6)     # drop the minimiser's residue
 
 # Sizes of effects outside the linear, rigid-band film model.
```

Output now:

```
MODEL (P in e/a^2, Q in e per interface cell)
O 2p to Ti 3d, Al 3s level: 3.3, 5.6 eV
hoppings pd-sigma, pd-pi, sp-sigma: 2.2, -1.1, 2.5 eV
LAO ionic P values near zero: [-1.5, -0.5, 0.5, 1.5]
STO ionic P values near zero: [-2.0, 0.0, 2.0]
Berry P of STO: 0.000000
Berry P of LAO at covalency 0, 0.5, 1: -0.500000, -0.500000, -0.500000
off-centre Al shift u: 0.020 cell
Berry P of LAO at +u, -u: -0.42504, -0.57496
measurable change P(u)-P(0): 0.07496
superlattice: 16 STO + 16 LAO cells; sampled gap 3.513 eV
covalent SrO, LaO layer charges: 0.7346, 1.1866 e
naive half difference of layer charges: 0.2260 e
Q at TiO2/LaO, clean: 0.500000 e
Q at TiO2/LaO, disturbed: 0.500000 e
Q with polar LAO, density: 0.42504 e
Q with polar LAO, Berry phases: 0.42504 e
Q modulo 1 for normal (0, 0, 1): 0.5 e
Q modulo 1 for normal (1, 1, 0): 0.0 e
Q modulo 1 for normal (1, 1, 1): 0.5 e
Q (001) with half Sr, half La in first A layer: 0.0 e
FILM (rough typical inputs)
in-plane a, out-of-plane c: 0.3905, 0.375 nm
LAO permittivity, total and electronic: 24, 4
gaps STO, LAO: 3.2, 5.6 eV
half quantum: 52.53 uC/cm2
equivalent carrier density: 3.279e+14 cm^-2
field in LAO: 24.72 MV/cm
voltage per LAO cell: 0.927 V
onset thickness: 3.45 cells = 1.29 nm
first whole film beyond onset: 4 cells
electrons moved at 3 cells: 0.0000 per cell = 0.00e+00 cm^-2
electrons moved at 4 cells: 0.0685 per cell = 4.49e+13 cm^-2
electrons moved at 6 cells: 0.2124 per cell = 1.39e+14 cm^-2
electrons moved at 10 cells: 0.3274 per cell = 2.15e+14 cm^-2
electrons moved at 20 cells: 0.4137 per cell = 2.71e+14 cm^-2
NEGLECTED EFFECTS
onset for permittivity 18, 30: 2.59, 4.31 cells
onset for band offset -0.5, +0.5 eV: 2.91, 3.99 cells
cation-anion shift in field: 0.0260 nm = 6.9 % of c
tunnelling at 4 cells, mass 0.5 m_e: 2.2e-05
STO field at full transfer, permittivity 300: 1.98 MV/cm
STO confinement energy there, mass 1 m_e: 0.267 eV
thermal energy at 300 K: 0.0259 eV
PASS
```
